# Carr-Purcell Decoupling of Power-Law Gaussian Dephasing Noise

## A case that can be seen through: Brownian noise

Let the angular Larmor frequency of a spin wander as a Brownian path $\beta(t)$ with $\langle(d\beta)^2\rangle=A\,dt$. Apply $N$ instantaneous $\pi$ pulses in a total time $T$, at

$$t_j=(j-\tfrac12)\tau,\qquad \tau=T/N,\qquad j=1,\dots,N. \tag{1}$$

Each pulse reverses the sign with which later frequency errors enter the phase. The accumulated phase is therefore $\varphi=\int_0^T y\beta\,dt$, where $y=+1$ before the first pulse and flips at every pulse.

Define $Y(t)=\int_0^t y\,dt'$. It rises from 0 to $\tau/2$, falls to $-\tau/2$, and so on, and it ends at $Y(T)=0$. Integration by parts has no boundary term, so $\varphi=-\int_0^T Y\,d\beta$. The increments are independent, hence $\langle\varphi^2\rangle=A\int_0^T Y^2dt$. The path of $Y$ consists of $2N$ straight pieces of duration $\tau/2$ between zero and an extremum. Each contributes $(\tau/2)^3/3=\tau^3/24$, so

$$\langle\varphi^2\rangle=2N\,\frac{A\tau^3}{24}=\frac{AT^3}{12N^2}. \tag{2}$$

For a Gaussian phase the coherence is $e^{-\langle\varphi^2\rangle/2}$. It falls to $1/e$ when $AT^3/24N^2=1$, which gives $T_2=(24/A)^{1/3}N^{2/3}$ for every $N$. Brownian noise has the spectrum $A/\omega^2$, and $2/3$ is $\alpha/(\alpha+1)$ at $\alpha=2$. In a simulation of 20,000 Brownian paths with $N=4$ and $T$ set to this $T_2$, the coherence was 0.370, against the predicted 0.368.

## Phase, coherence and filter function

The general model is

$$H=\tfrac12\hbar\beta(t)\sigma_z,\qquad \langle\beta(t)\beta(0)\rangle=\int_{-\infty}^{\infty}\frac{d\omega}{2\pi}S(\omega)e^{i\omega t},\qquad S(\omega)=\frac{A}{|\omega|^\alpha}, \tag{3}$$

with Gaussian $\beta$ of zero mean and ideal pulses at the times (1). The variance of $\beta$ diverges at low frequency for $\alpha\ge1$ and at high frequency for $\alpha\le1$. One therefore imposes cutoffs where needed and removes them at the end, which is allowed when the decay integral converges.

Let $c_0$ and $c_1$ be the amplitudes of the states with $\sigma_z=+1$ and $-1$. Between pulses, the phase $\Phi$ of the ratio $c_1/c_0$ obeys $\dot\Phi=\beta$. A $\pi$ pulse exchanges the amplitudes, so $\Phi\to-\Phi$. The product $\varphi=y\Phi$ is continuous, because both factors change sign together, and $\dot\varphi=y\beta$. This confirms the phase used above.

For a Gaussian variable, $\langle e^{i\varphi}\rangle=e^{-\langle\varphi^2\rangle/2}$. With $\tilde y(\omega)=\int_0^T y\,e^{i\omega t}dt$, the coherence is $W=e^{-\chi}$, where

$$\chi=\frac12\int_0^T\!\!\int_0^T y(t)y(t')\langle\beta(t)\beta(t')\rangle\,dt\,dt'
=\int_0^\infty\frac{d\omega}{2\pi}S(\omega)|\tilde y(\omega)|^2. \tag{4}$$

The factor $1/2$ has been used up in folding the even integrand onto positive frequencies. The coherence time is defined by $\chi(T_2)=1$, with $N$ held fixed while $T$ is varied.

To find $\tilde y$, divide the sequence into $N$ cells of length $\tau$, each with its pulse at the centre. Cell $j$ contributes

$$(-1)^{j-1}e^{i\omega t_j}\left[\int_{-\tau/2}^0e^{i\omega s}ds-\int_0^{\tau/2}e^{i\omega s}ds\right]
=(-1)^{j-1}e^{i\omega t_j}\,\frac{-4i}{\omega}\sin^2\frac{\omega\tau}{4}. \tag{5}$$

Here the bracket is $-2i\int_0^{\tau/2}\sin\omega s\,ds=-2i[1-\cos(\omega\tau/2)]/\omega$. Set $\theta=\omega\tau/2=\omega T/2N$ and $u=\theta-\pi/2$. Successive cells differ by the factor $-e^{2i\theta}=e^{2iu}$, so their sum is geometric:

$$|\tilde y|^2=\frac{16}{\omega^2}\sin^4\frac{\theta}{2}\;K_N(u),\qquad
K_N(u)=\left|\sum_{n=0}^{N-1}e^{2iun}\right|^2=\frac{\sin^2Nu}{\sin^2u}. \tag{6}$$

This holds for even and odd $N$. The first factor describes one echo cell, and the second describes interference between cells.

## Scaling and convergence

Put $x=\omega T$ and $|\tilde y|^2=T^2F_N(x)$. Equation (4) becomes

$$\chi=A\,C_N\,T^{\alpha+1},\qquad C_N=\int_0^\infty\frac{dx}{2\pi}x^{-\alpha}F_N(x),\qquad T_2=(AC_N)^{-1/(\alpha+1)}. \tag{7}$$

The power of $T$ comes from $d\omega=dx/T$, $S=AT^\alpha x^{-\alpha}$ and the factor $T^2$. All dependence on pulse number is in $C_N$.

At small $x$, $\sin^4(\theta/2)\simeq(x/4N)^4$ and $\sin^2u=\cos^2\theta\simeq1$. Since $N\theta=x/2$,

$$F_N\simeq\frac{x^2}{16N^4}\times
\begin{cases}\cos^2(x/2),&N\text{ odd},\\ \sin^2(x/2),&N\text{ even}.\end{cases} \tag{8}$$

Thus $F_N\propto x^2$ for odd $N$ and $x^4$ for even $N$. The integral (7) converges at its lower end for $\alpha<3$ and $\alpha<5$ respectively. An odd sequence leaves a phase from a steady linear drift of $\beta$. An even sequence, whose $y$ is symmetric about $T/2$, removes that phase. For odd $N$ and $\alpha\ge3$, $T_2$ depends on the low-frequency cutoff, and (7) alone does not determine it.

## Many pulses

Substitute $x=2N\theta$ in (7):

$$C_N=\frac8\pi(2N)^{-\alpha-1}\int_0^\infty g(\theta)K_N\,d\theta,\qquad g(\theta)=\theta^{-\alpha-2}\sin^4\frac\theta2. \tag{9}$$

Expanding the square in (6) gives $K_N=N+2\sum_{m=1}^{N-1}(N-m)\cos2mu$. Its integral over a period $\pi$ is $\pi N$. Away from the points $\theta_k=k\pi/2$ with $k$ odd, $K_N$ is bounded by $1/\sin^2u$, independently of $N$. The growing area therefore collects at these points.

The size of the correction follows by writing $g=g(\theta_k)+g'(\theta_k)v+O(v^2)$ near a peak, with $v=\theta-\theta_k$. The constant gives $\pi Ng(\theta_k)$ over the period. The linear term vanishes by symmetry. The rest is bounded by a multiple of $v^2/\sin^2v$ and gives $O(1)$. Near $\theta=0$, $g\simeq\theta^{2-\alpha}/16$ is integrable for $\alpha<3$ and also gives $O(1)$. Hence

$$\int_0^\infty gK_N\,d\theta=\pi N\sum_{k\,\mathrm{odd}}g(k\pi/2)+O(1). \tag{10}$$

For odd $k$, $\sin^4(k\pi/4)=1/4$, so $g(k\pi/2)=\frac14(2/\pi k)^{\alpha+2}$. Inserting this in (9),

$$C_N\simeq\frac8\pi(2N)^{-\alpha-1}\,\frac{\pi N}{4}\left(\frac2\pi\right)^{\alpha+2}\lambda(\alpha+2)=K N^{-\alpha},\qquad
K=\frac{4\lambda(\alpha+2)}{\pi^{\alpha+2}}, \tag{11}$$

where $\lambda(s)=\sum_{k\,\mathrm{odd}}k^{-s}=(1-2^{-s})\zeta(s)$. The relative correction is $O(1/N)$ at fixed $\alpha$. For odd $N$ it grows without bound as $\alpha\to3$, so larger $N$ is needed there. For even $N$ it stays small, of order $\ln N/N$ at $\alpha=3$. At $\alpha=2.99$ it is 7% for $N=1025$ and 0.3% for $N=1024$. With (7),

$$\boxed{T_2\simeq\left[\frac{\pi^{\alpha+2}}{4A\lambda(\alpha+2)}\right]^{1/(\alpha+1)}N^{\alpha/(\alpha+1)},\qquad 0<\alpha<3,\quad N\gg1.} \tag{12}$$

At $\alpha=2$, $\lambda(4)=\pi^4/96$ gives $K=1/24$, in agreement with (2).

The spin samples noise mainly at $\omega=\pi N/T$. More pulses move this frequency up, where the noise is weaker, but a longer $T$ moves it down again. Stretching $T$ in proportion to $N$ would keep the frequency fixed, but $\chi$ would still grow in proportion to $T$, because the noise acts for longer. Hence $T_2$ must grow more slowly than $N$, and the exponent is smaller than one. For white noise, $\alpha=0$, there is nothing to gain.

If the spacing $\tau$ is held fixed instead, with $N=T/\tau$ growing, then $\chi\simeq AK\tau^\alpha T$. The decay is exponential with time constant $1/(AK\tau^\alpha)$. Setting $\tau=T_2/N$ in $AK\tau^\alpha T_2=1$ returns (12).

## Steeper noise: leakage through the filter

Take even $N$ and $3<\alpha<5$. The low-frequency part (8) must now be separated before the remainder can be bounded. Extended over all $x$, it contributes $LN^{-4}$, with

$$L=\frac1{2\pi}\int_0^\infty\frac{x^{2-\alpha}}{16}\sin^2\frac x2\,dx=\frac1{64\pi}\int_0^\infty x^{-p}(1-\cos x)\,dx,\qquad p=\alpha-2. \tag{13}$$

To evaluate the integral for $1<p<3$, write $x^{-p}=\Gamma(p)^{-1}\int_0^\infty s^{p-1}e^{-sx}ds$. The $x$ integral is then $1/s-s/(s^2+1)=1/[s(s^2+1)]$, and

$$\int_0^\infty\frac{1-\cos x}{x^p}dx=\frac1{\Gamma(p)}\int_0^\infty\frac{s^{p-2}}{1+s^2}ds=\frac{\pi}{2\Gamma(p)\sin[\pi(p-1)/2]}. \tag{14}$$

Therefore

$$C_N=KN^{-\alpha}+LN^{-4}+O(N^{-\alpha-1}),\qquad L=\frac1{128\,\Gamma(\alpha-2)\sin[\pi(\alpha-3)/2]}. \tag{15}$$

After the subtraction, the integrand in (9) behaves as $\theta^{4-\alpha}$ near zero and is integrable there. The subtracted piece, of order $\theta^{2-\alpha}$, is integrable at infinity. The peaks are treated as before.

For even $N$ the exponent $\alpha/(\alpha+1)$ thus survives for $3<\alpha<4$. For $4<\alpha<5$ the second term wins and $T_2\propto N^{4/(\alpha+1)}$: slow noise passing through the filter's low-frequency tail sets the limit. At $\alpha=3.5$ the approach is slow. Equation (15) gives $N^\alpha C_N/K\simeq1+(0.01247/0.007393)/\sqrt{1024}=1.053$ at $N=1024$; the full value is 1.052. At $\alpha=4.5$, the exponent found between $N=512$ and 1024 is 0.728, close to $4/5.5=0.727$ and far from $4.5/5.5=0.818$.

## A finite sum for any pulse number

Let $d_i$ be the jumps of $y$ at $s_i=t_i/T$: $+1$ at the start, $2(-1)^j$ at pulse $j$, and $(-1)^{N+1}$ at the end. Integrating $\tilde y$ by parts gives $|\tilde y|^2=|\sum_id_ie^{i\omega t_i}|^2/\omega^2$. With $s_{ij}=|s_i-s_j|$,

$$C_N=\frac1{2\pi}\int_0^\infty x^{-\alpha-2}\sum_{ij}d_id_j\cos(xs_{ij})\,dx. \tag{16}$$

Since $\sum_id_i=0$, the cosine may be replaced by $\cos(xs_{ij})-1$. For $-1<\alpha<1$, (14) with $p=\alpha+2$ and $x$ rescaled by $s_{ij}$ gives

$$C_N=-\frac{1}{4\Gamma(\alpha+2)\cos(\pi\alpha/2)}\sum_{ij}d_id_j\,s_{ij}^{\alpha+1}. \tag{17}$$

Both sides are analytic in $\alpha$ as long as (7) converges, so (17) extends to $\alpha<3$ for odd $N$ and $\alpha<5$ for even $N$, with limits taken where the cosine vanishes.

At $\alpha=1$ the sum also vanishes. Indeed $\sum_{ij}d_id_js_{ij}^2=-2(\sum_id_is_i)^2$, and $\sum_id_is_i=-\int_0^1y\,ds=0$. Expanding $s^{\alpha+1}\simeq s^2+(\alpha-1)s^2\ln s$ and $\cos(\pi\alpha/2)\simeq-\pi(\alpha-1)/2$ yields

$$C_N=\frac1{4\pi}\sum_{i\ne j}d_id_j\,s_{ij}^2\ln s_{ij}\qquad(\alpha=1). \tag{18}$$

For one pulse the jumps are $1,-2,1$ at $0,\frac12,1$, and $C_1=\ln2/2\pi=0.110$.

Direct frequency integration for $N=1,2,3,8$ and $\alpha$ from 0.5 to 3.5, with odd $N$ omitted at 3.5, agrees with these sums to a relative $1.2\times10^{-6}$. At large $N$ the sums test (12): between $N=512$ and 1024 the exponents are 0.333, 0.500, 0.600, 0.667 and 0.7145 for $\alpha=0.5,1,1.5,2,2.5$. The formula gives 0.7143 for the last and agrees with the others to the digits shown.

## An electron spin in a silicon dot

Consider an electron in a gated Si/SiGe dot with in-plane mass $0.19\,m_e$ and orbital energy $\hbar\omega_0=1.5$ meV. Charge noise with $\alpha=1$ shakes the dot in a micromagnet gradient. All inputs are rough values chosen for this type of device. An energy noise of $1\,\mu$eV$/\sqrt{\rm Hz}$ at 1 Hz, acting over 100 nm, gives a force noise $\mathcal F=0.01\,\mu$eV/nm$/\sqrt{\rm Hz}$. Balance against the harmonic restoring force gives

$$\delta x=\frac{\mathcal F}{m\omega_0^2}=1.78\ \mathrm{pm}/\sqrt{\rm Hz},\qquad
\delta\nu=\frac{g\mu_Bb\,\delta x}{h}=9.98\ \mathrm{kHz}/\sqrt{\rm Hz} \tag{19}$$

at 1 Hz, for $g=2$ and a gradient $b=0.2$ mT/nm of the field component along the applied field.

The one-sided frequency spectrum is $S_\nu=S_1/f$, with $S_1=(9.98\ \mathrm{kHz})^2$. Because $\beta=2\pi\delta\nu$ and (3) is two-sided, $2S(\omega)=(2\pi)^2S_1/f$. With $f=\omega/2\pi$,

$$A=4\pi^3S_1=1.235\times10^{10}\ \mathrm{s^{-2}}. \tag{20}$$

One pulse gives $T_2=(AC_1)^{-1/2}=27.1\,\mu$s. The large-$N$ law is $T_2=(AK)^{-1/2}\sqrt N=24.4\sqrt N\,\mu$s, since $K=0.1357$.

| $N$ | $T_2$ from (18), µs | $T_2$ from (12), µs | $N/2T_2$, kHz |
|---:|---:|---:|---:|
| 1 | 27.1 | 24.4 | 18.5 |
| 4 | 49.9 | 48.9 | 40.1 |
| 16 | 98.2 | 97.7 | 81.4 |
| 256 | 391 | 391 | 327 |

As a test of the chain from $S_\nu$ to $T_2$, the phase variance was summed over noise modes integrated explicitly in time for $N=16$. It gave $\chi=0.9999$ at the predicted $T_2$. The single-pulse time lies 11% above the asymptote, so the mean exponent from $N=1$ to 256 is 0.481 rather than 0.5. A straight-line fit of $\ln T_2$ against $\ln N$ at $N=1,2,4,\dots,256$ gives 0.486, so including small $N$ biases the fitted exponent downward here too.

The pulses limit the example first. At $N=256$ the spacing is $1.53\,\mu$s, and 100 ns pulses fill 6.5% of it. For a spin along the pulse axis, to leading order in the noise, their finite width changes $\chi$ by 0.39%. An assumed independent loss of 0.001 per pulse adds 0.256 to the decay exponent. Relaxation with $T_1=0.1$ s adds $T_2/2T_1=0.002$. Slowly drifting nuclear fields, modelled by $T_2^*=1\,\mu$s and a correlation time of 1 s, add $1.5\times10^{-4}$. This leaves out the Larmor precession of the $^{29}$Si nuclei, which a transverse field gradient mixes into $\beta$. With 1 mT/nm at 0.5 T, the precession at 4.23 MHz meets the filter peaks $k=11$ and $k=13$ near $T=333$ and $393\,\mu$s. It is estimated to add at most about 0.01 for $T$ between 330 and $395\,\mu$s, because the longitudinal gradient spreads the nuclear frequencies over about 14 kHz rms. Without that spread the resonant contribution would be near 0.08. Solving for a total exponent of one shortens $T_2$ from 391 to $337\,\mu$s at $N=256$, and from 196 to $189\,\mu$s at $N=64$.

These shortened times omit the static nuclear detuning, whose rms value is $\epsilon=0.045$ of the Rabi frequency. It tilts the pulse axis by about $\epsilon$, and a $\pi$ rotation then turns a spin away from the intended axis by $2\epsilon$, a loss of $2\epsilon^2\simeq0.004$. If such losses added independently, 256 pulses would contribute about 1.0 to the exponent, enough to end the coherence by themselves. They are correlated from pulse to pulse, so this sum is not a prediction. For a spin along the pulse axis they largely cancel: the net rotation axis of each cell is tilted only by order $\epsilon$, and the loss stays of order $\epsilon^2$ however many pulses are applied. For a spin perpendicular to the pulse axis the errors accumulate. The $337\,\mu$s therefore applies to a spin along the pulse axis; protecting an arbitrary state needs a pulse scheme that cancels the errors in both directions.

Real devices also depart from a single Gaussian power law. The $1/f$ form must hold up to the sampled frequency, here 327 kHz. A white frequency-noise floor of only 5.1 Hz$/\sqrt{\rm Hz}$ would add 0.1 to $\chi$ at $N=256$, and more pulses would not remove it. If the local exponent were 1.5 instead of 1, quadrupling a large $N$ would lengthen $T_2$ by $4^{0.6}=2.3$ instead of 2. A few strongly coupled charge fluctuators would make the noise non-Gaussian, and (4) would then no longer fix the decay. Two other omissions are small for these inputs. With a transverse gradient of 1 mT/nm at 0.5 T, and the dot centred where the transverse field vanishes, the second-order shift is $3\times10^{-5}$ of the longitudinal one. This depends on the alignment: a dot 10 nm away from that point would have a first-order shift of about 10% of the longitudinal one. The Boltzmann factor of a valley state 0.1 meV higher at 0.1 K is $9\times10^{-6}$. The numerical output follows this section.

## Table of computed values

```
Largest relative gap, quadrature vs finite sum: 1.2e-06
Brownian noise, N=4: W simulated 0.370, predicted 0.368
alpha, K, N^alpha*C_N/K at N=1024, T2 exponent (512->1024), alpha/(alpha+1)
  0.5  0.252516  0.99988  0.3332  0.3333
  1.0  0.135689  0.99984  0.4999  0.5000
  1.5  0.074760  0.99987  0.5999  0.6000
  2.0  0.041667  1.00000  0.6667  0.6667
  2.5  0.023355  1.00042  0.7145  0.7143
  3.5  0.007393  1.05196  0.7841  0.7778
  4.5  0.002349  114.20847  0.7282  0.8182
Leak-limited exponent 4/(alpha+1) at alpha=4.5: 0.7273
Leak coefficient L: 0.01247 (alpha=3.5), 0.00831 (alpha=4.5)
Inputs: mass 0.19 m_e, orbital energy 1.5 meV, field 0.5 T, g 2.0
Inputs: energy noise 1.0 ueV/sqrt(Hz) at 1 Hz over 100 nm
Inputs: gradient 0.2 mT/nm along the field, 1.0 mT/nm across it
Displacement noise at 1 Hz: 1.782 pm/sqrt(Hz)
Larmor frequency noise at 1 Hz: 9.98 kHz/sqrt(Hz)
Noise strength A (alpha=1): 1.235e+10 s^-2
chi at T2 from explicit noise modes, N=16: 0.9999
N, T2 exact (us), T2 asymptotic (us), pass frequency N/(2 T2) (kHz)
  1  27.09  24.43  18.5
  2  36.00  34.55  27.8
  4  49.89  48.86  40.1
  16  98.22  97.71  81.4
  64  195.68  195.42  163.5
  256  390.97  390.85  327.4
Gain T2(256)/T2(1): 14.43; mean exponent 1->256: 0.4814
Inputs: pi pulse 100 ns, loss per pulse 0.001, T1 0.1 s
Inputs: nuclear T2* 1.0 us, nuclear correlation time 1.0 s
Inputs: temperature 0.1 K, valley splitting 0.1 meV
N=256: pulse spacing 1.527 us, pulse duty 0.0655
N=256: change of chi from pulse width: 0.39 percent
N=256: added exponent from pulse errors: 0.256
N=256: added exponent from relaxation: 0.00195
Added exponent from nuclear drift: 3.3e-03 (N=1), 1.5e-04 (N=256)
Static nuclear detuning / Rabi frequency (rms): 0.0450
Transverse / longitudinal gradient shift (rms motion): 3.3e-05
Thermal upper-valley Boltzmann factor: 9.1e-06
White floor adding 0.1 to chi at N=256: 5.09 Hz/sqrt(Hz)
T2 with pulse errors, T1, nuclear drift, N=64: 189.2 us
T2 with pulse errors, T1, nuclear drift, N=256: 336.8 us
```
